# Einstein–Helfand and Green–Kubo routes to thermal conductivity: verification in Python

```python
"""
Result under test: for a stationary zero-mean heat flux J with correlation C(s),
    M(t) = <(integral of J from 0 to t)^2> = 2 * integral_0^t (t-s) C(s) ds,
so M/(2t) and the running Green-Kubo integral of C share one limit when the
latter converges. The conductivity is kappa = V/(kB T^2) * integral_0^inf C ds.

Example: classical phonon gas, three equal branches, omega = v k, k < k_max,
relaxation rate A omega^2. Symbols: x = k/k_max, mu = direction cosine,
tau0 = 1/(A omega_max^2), u = t/tau0, b = extra boundary rate times tau0.
In reduced units C(u) = integral_0^1 x^2 exp(-(x^2+b)u) dx.
Lengths are in nm, times in ps, energies in eV unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf

rng = np.random.default_rng(12345)


def gauss(edges, order=60):
    """Composite Gauss-Legendre nodes and weights."""
    z, w = np.polynomial.legendre.leggauss(order)
    nodes, weights = [], []
    for lo, hi in zip(edges[:-1], edges[1:]):
        nodes.append(0.5 * (hi - lo) * z + 0.5 * (hi + lo))
        weights.append(0.5 * (hi - lo) * w)
    return np.concatenate(nodes), np.concatenate(weights)


X, WX = gauss([0, 0.03, 0.2, 1])


def correlation(s, b=0.0):
    """Reduced flux correlation from a sum over phonon modes."""
    return np.exp(-np.outer(s, X**2 + b)) @ (WX * X**2)


def running_ratio(u):
    return 1 - np.sqrt(np.pi) * erf(np.sqrt(u)) / (2 * np.sqrt(u))


def einstein_ratio(u):
    return (1 - np.sqrt(np.pi) * erf(np.sqrt(u)) / np.sqrt(u)
            - np.expm1(-u) / u)


# Quantum identity with a flux that does not commute with itself at other times.
dim, beta, t_q = 5, 1.3, 2.7
levels = np.sort(rng.normal(size=dim))
prob = np.exp(-beta * levels)
prob /= prob.sum()
raw = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
flux_op = (raw + raw.conj().T) / 2
flux_op = flux_op - np.sum(prob * np.diag(flux_op).real) * np.eye(dim)
gaps = levels[:, None] - levels[None, :]
rho = np.diag(prob)


def flux_at(s):
    return flux_op * np.exp(1j * gaps * s)


def quantum_square(t):
    s, w = gauss([0, t])
    q = sum(wi * flux_at(si) for si, wi in zip(s, w))
    return np.trace(rho @ q @ q).real


s_q, w_q = gauss([0, t_q])
c_sym = np.array([np.trace(rho @ flux_at(s) @ flux_op).real for s in s_q])
m_direct = quantum_square(t_q)
m_weighted = 2 * np.sum(w_q * (t_q - s_q) * c_sym)
assert np.isclose(m_direct, m_weighted, rtol=1e-10)
h = 1e-4
slope = (quantum_square(t_q + h) - quantum_square(t_q - h)) / (2 * h)
assert np.isclose(slope, 2 * np.sum(w_q * c_sym), rtol=1e-6, atol=1e-6)

# Canonical (Kubo) correlation by imaginary-time quadrature versus spectral factor.
lam, w_lam = gauss([0, beta])
kubo = sum(w * np.trace(rho @ (flux_op * np.exp(l * gaps)) @ flux_at(t_q))
           for l, w in zip(lam, w_lam)).real / beta
half = beta * gaps / 2
safe = np.where(np.abs(half) < 1e-12, 1.0, half)
factor = np.where(np.abs(half) < 1e-12, 1.0, safe / np.tanh(safe))
lines = 0.5 * (prob[:, None] + prob[None, :]) * np.abs(flux_op)**2
assert np.isclose(kubo, np.sum(lines / factor * np.cos(gaps * t_q)), rtol=1e-10)

# Random-phase cosine: Einstein ratio converges, running integral does not.
phases = 2 * np.pi * np.arange(16) / 16
clock = np.linspace(0, 400, 40001)
wave = np.sqrt(2) * np.cos(clock[None, :] + phases[:, None])
q_wave = cumulative_trapezoid(wave, clock, axis=1, initial=0)
m_wave = np.mean(q_wave**2, axis=0)
c_wave = np.mean(wave * wave[:, :1], axis=0)
run_wave = cumulative_trapezoid(c_wave, clock, initial=0)
late = clock > 300
wave_swing = np.ptp(run_wave[late])
wave_einstein = np.max(m_wave[late] / (2 * clock[late]))
assert wave_swing > 1.9 and wave_einstein < 0.01
mean_flux = 0.3
q_shift = cumulative_trapezoid(wave + mean_flux, clock, axis=1, initial=0)
assert np.isclose(np.mean(q_shift[:, -1]**2) / clock[-1]**2, mean_flux**2,
                  rtol=1e-2)


# Mode energies are redrawn from the canonical law at random collision times.
def sampled_einstein(u, count=400000):
    x = rng.random(count)**(1 / 3)
    mu = rng.uniform(-1, 1, count)
    left = np.full(count, float(u))
    q = np.zeros(count)
    while np.any(left > 0):
        step = np.minimum(rng.exponential(size=count) / x**2, left)
        q += (rng.exponential(size=count) - 1) * step
        left -= step
    values = (mu * q)**2 / (2 * u)
    return values.mean(), values.std() / np.sqrt(count)


u_mc = 20.0
mc_mean, mc_error = sampled_einstein(u_mc)
assert mc_error < 0.01
assert abs(mc_mean - einstein_ratio(u_mc)) < 5 * mc_error

# Closed curves and slow tail versus time quadrature of the correlation.
for u_test in (20.0, 1e4):
    edges = [0, 1, 5, 20] if u_test == 20 else [0, 1, 10, 100, 1e3, 1e4]
    s, w = gauss(edges)
    c = correlation(s)
    run_num = np.sum(w * c)
    ein_num = np.sum(w * (1 - s / u_test) * c)
    assert np.isclose(run_num, running_ratio(u_test), rtol=1e-8)
    assert np.isclose(ein_num, einstein_ratio(u_test), rtol=1e-8)
tail_ratio = (1 - ein_num) / (1 - run_num)
assert abs(tail_ratio - 2) < 0.02
tail_power = np.log(correlation([2e4])[0] / correlation([1e4])[0]) / np.log(2)
assert abs(tail_power + 1.5) < 1e-3

# Energy-conserving kinetic equation: collisions send energy to all modes.
b_kin = 0.1
xk, wk = gauss([0, 1], 12)
muk, wmu = gauss([-1, 1], 8)
weight = np.outer(3 * xk**2 * wk, wmu / 2).ravel()
direction = np.tile(muk, len(xk))
rate = np.repeat(xk**2 + b_kin, len(muk))
collision = -np.diag(rate) + np.outer(rate * weight, rate) / np.sum(rate * weight)
assert np.max(np.abs(collision.sum(axis=0))) < 1e-12


def kinetic(k):
    return collision - 1j * k * np.diag(direction)


t_kin, k_small = 3.0, 1e-3
c_kin = direction @ expm(collision * t_kin) @ (weight * direction)
assert np.isclose(c_kin, correlation([t_kin], b_kin)[0], rtol=1e-6)
spread = [np.sum(expm(kinetic(k) * t_kin) @ weight).real
          for k in (-k_small, 0.0, k_small)]
second_moment = -(spread[0] - 2 * spread[1] + spread[2]) / k_small**2
s, w = gauss([0, t_kin])
assert np.isclose(second_moment,
                  2 * np.sum(w * (t_kin - s) * correlation(s, b_kin)), rtol=1e-4)
decay = -np.max(np.linalg.eigvals(kinetic(k_small)).real)
diff_wave = decay / k_small**2
s, w = gauss([0, 1, 10, 50, 300])
diff_gk = np.sum(w * correlation(s, b_kin))
assert np.isclose(diff_wave, diff_gk, rtol=1e-3)

# Worked example.
temperature = 300.0        # K
cell_density = 25.0        # nm^-3
speed = 6.0                # nm/ps
scatter = 5e-5             # ps
kb = const.k / const.e     # eV/K
to_si = const.e * 1e21     # eV/(ps nm K) to W/(m K)
k_max = (6 * np.pi**2 * cell_density)**(1 / 3)
w_max = speed * k_max
tau0 = 1 / (scatter * w_max**2)
kappa = 3 * cell_density * kb * speed**2 * tau0 * to_si
kappa_ev = kappa / to_si / 10


def box_kappa(side):
    """Explicit sum over the wavevectors allowed in a periodic cube."""
    top = int(k_max * side / (2 * np.pi)) + 1
    m = np.arange(-top, top + 1) * 2 * np.pi / side
    k2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    keep = (k2 > 0) & (k2 <= k_max**2)
    kx2 = np.broadcast_to(m[:, None, None]**2, k2.shape)[keep]
    k2 = k2[keep]
    vx2_tau = speed**2 * kx2 / k2 / (scatter * speed**2 * k2)
    return 3 * kb * np.sum(vx2_tau) / side**3 * to_si


boxes = {side: box_kappa(side) for side in (10.0, 20.0, 40.0)}
box_limit = 2 * boxes[40.0] - boxes[20.0]
assert np.isclose(box_limit, kappa, rtol=3e-3)

t_ex = 1000.0
s, w = gauss([0, 1, 10, 100, t_ex])
vc = 3 * cell_density * (kb * temperature * speed)**2 * correlation(s / tau0)
vc0 = 3 * cell_density * (kb * temperature * speed)**2 * correlation([0.0])[0]
vm = 2 * np.sum(w * (t_ex - s) * vc)
ein_ex = vm / (2 * t_ex * kb * temperature**2) * to_si
run_ex = np.sum(w * vc) / (kb * temperature**2) * to_si
assert np.isclose(ein_ex, kappa * einstein_ratio(t_ex / tau0), rtol=1e-8)
assert np.isclose(run_ex, kappa * running_ratio(t_ex / tau0), rtol=1e-8)


def reach(curve, error):
    return tau0 * brentq(lambda u: 1 - curve(u) - error, 0.01, 1e7)


# Grain boundaries add a constant rate and make the first time moment finite.
grain = 1000.0
b = speed / grain * tau0
r = X**2 + b
grain_ratio = np.sum(WX * X**2 / r)
moment = np.sum(WX * X**2 / r**2)
s, w = gauss([0, 1, 10, 100, 1000])
ein_grain = np.sum(w * (1 - s / 1000) * correlation(s, b))
assert np.isclose(ein_grain, grain_ratio - moment / 1000, rtol=1e-7)
offset = moment / grain_ratio * tau0


def run_grain(u):
    return 1 - np.sum(WX * X**2 * np.exp(-r * u) / r) / grain_ratio


def ein_grain_curve(u):
    return 1 + np.sum(WX * X**2 * np.expm1(-r * u) / (r**2 * u)) / grain_ratio


# Sizes of neglected effects, each taken alone.
y, wy = gauss([0, np.pi / 2])
bent = 2 / np.pi * np.sum(wy * (y / np.tan(y))**2)
hw = const.hbar / const.e * w_max * 1e12
z = hw * X / (kb * temperature)
bose = np.sum(WX * (z / 2 / np.sinh(z / 2))**2)
defect_coeff = 1e-9        # ps^3
defect = np.sum(WX / (1 + defect_coeff * w_max**2 / scatter * X**2))
opt_speed, opt_life = 1.0, 2.0
optical = cell_density * kb * opt_speed**2 * opt_life * to_si
sigma = 1e4                # S/m
carrier = np.pi**2 / 3 * kb**2 * sigma * temperature
hot = 400.0
kappa_hot = 3 * cell_density * kb * speed**2 * to_si / (
    scatter * hot / temperature * w_max**2)

print(f"Quantum test, M direct: {m_direct:.8f} (reduced)")
print(f"Quantum test, M weighted: {m_weighted:.8f} (reduced)")
print(f"Cosine, late swing of running integral: {wave_swing:.3f} (reduced)")
print(f"Cosine, late maximum of M/(2t): {wave_einstein:.4f} (reduced)")
print(f"Sampled Einstein ratio at u={u_mc:.0f}: {mc_mean:.4f} +- {mc_error:.4f}")
print(f"Closed Einstein ratio at u={u_mc:.0f}: {einstein_ratio(u_mc):.4f}")
print(f"Diffusivity, decay of long wave: {diff_wave:.5f} (reduced)")
print(f"Diffusivity, Green-Kubo: {diff_gk:.5f} (reduced)")
print(f"Tail exponent of C: {tail_power:.4f}")
print(f"Einstein/Green-Kubo error ratio at u=10000: {tail_ratio:.4f}")
print(f"Temperature: {temperature:.0f} K; kB T: {kb*temperature:.5f} eV")
print(f"Cell density: {cell_density:.0f} nm^-3; speed: {speed:.1f} nm/ps")
print(f"Scattering coefficient A: {scatter:.1e} ps")
print(f"Largest wavevector: {k_max:.3f} nm^-1")
print(f"Largest angular frequency: {w_max:.2f} rad/ps")
print(f"Largest phonon energy: {hw:.4f} eV")
print(f"Shortest lifetime tau0: {tau0:.3f} ps")
print(f"Shortest mean free path: {speed*tau0:.2f} nm")
print(f"kappa: {kappa:.2f} W/(m K) = {kappa_ev:.5f} eV/(ps angstrom K)")
print(f"V C(0): {vc0:.4f} eV^2/(nm ps^2)")
print(f"V M at {t_ex:.0f} ps: {vm:.3f} eV^2/nm")
for t in (10.0, 100.0, 1000.0, 10000.0, 100000.0):
    print(f"t={t:.0f} ps: Green-Kubo {kappa*running_ratio(t/tau0):.2f}, "
          f"Einstein {kappa*einstein_ratio(t/tau0):.2f} W/(m K)")
for err in (0.10, 0.01):
    print(f"Time to {100*err:.0f}% error: Green-Kubo "
          f"{reach(running_ratio, err):.0f}, "
          f"Einstein {reach(einstein_ratio, err):.0f} ps")
for side, value in boxes.items():
    print(f"Wavevector sum, box {side:.0f} nm: {value:.2f} W/(m K)")
print(f"Shift from 20 to 40 nm box: {boxes[40.0]-boxes[20.0]:.2f} W/(m K)")
print(f"Box sums extrapolated in 1/side: {box_limit:.2f} W/(m K)")
print(f"Grain size: {grain:.0f} nm; kappa: {kappa*grain_ratio:.2f} W/(m K)")
print(f"Grain case, Einstein time offset: {offset:.2f} ps")
print(f"Grain case, time to 1% error: Green-Kubo {reach(run_grain, 0.01):.0f}, "
      f"Einstein {reach(ein_grain_curve, 0.01):.0f} ps")
print(f"Change from bent dispersion: {100*(bent-1):.1f} %")
print(f"Change from Bose heat capacity: {100*(bose-1):.1f} %")
print(f"Point-defect coefficient: {defect_coeff:.1e} ps^3")
print(f"Change from point defects: {100*(defect-1):.1f} %")
print(f"Change from grain boundaries: {100*(grain_ratio-1):.1f} %")
print(f"Optical speed: {opt_speed:.1f} nm/ps; lifetime: {opt_life:.1f} ps")
print(f"Optical branches add: {optical:.2f} W/(m K)")
print(f"Electrical conductivity: {sigma:.0e} S/m")
print(f"Carriers add about: {carrier:.3f} W/(m K)")
print(f"kappa at {hot:.0f} K with rate proportional to T: {kappa_hot:.2f} W/(m K)")
print("success")
```

Running it gives:

```
Quantum test, M direct: 12.63302550 (reduced)
Quantum test, M weighted: 12.63302550 (reduced)
Cosine, late swing of running integral: 2.000 (reduced)
Cosine, late maximum of M/(2t): 0.0066 (reduced)
Sampled Einstein ratio at u=20: 0.6466 +- 0.0043
Closed Einstein ratio at u=20: 0.6537
Diffusivity, decay of long wave: 0.60012 (reduced)
Diffusivity, Green-Kubo: 0.60012 (reduced)
Tail exponent of C: -1.5000
Einstein/Green-Kubo error ratio at u=10000: 1.9887
Temperature: 300 K; kB T: 0.02585 eV
Cell density: 25 nm^-3; speed: 6.0 nm/ps
Scattering coefficient A: 5.0e-05 ps
Largest wavevector: 11.397 nm^-1
Largest angular frequency: 68.38 rad/ps
Largest phonon energy: 0.0450 eV
Shortest lifetime tau0: 4.277 ps
Shortest mean free path: 25.66 nm
kappa: 159.43 W/(m K) = 0.09951 eV/(ps angstrom K)
V C(0): 0.6015 eV^2/(nm ps^2)
V M at 1000 ps: 13712.139 eV^2/nm
t=10 ps: Green-Kubo 69.86, Einstein 41.89 W/(m K)
t=100 ps: Green-Kubo 130.21, Einstein 107.81 W/(m K)
t=1000 ps: Green-Kubo 150.19, Einstein 141.63 W/(m K)
t=10000 ps: Green-Kubo 156.51, Einstein 153.66 W/(m K)
t=100000 ps: Green-Kubo 158.51, Einstein 157.59 W/(m K)
Time to 10% error: Green-Kubo 336, Einstein 1257 ps
Time to 1% error: Green-Kubo 33591, Einstein 133507 ps
Wavevector sum, box 10 nm: 153.57 W/(m K)
Wavevector sum, box 20 nm: 156.38 W/(m K)
Wavevector sum, box 40 nm: 157.88 W/(m K)
Shift from 20 to 40 nm box: 1.50 W/(m K)
Box sums extrapolated in 1/side: 159.38 W/(m K)
Grain size: 1000 nm; kappa: 123.37 W/(m K)
Grain case, Einstein time offset: 21.66 ps
Grain case, time to 1% error: Green-Kubo 208, Einstein 2166 ps
Change from bent dispersion: -43.6 %
Change from Bose heat capacity: -7.7 %
Point-defect coefficient: 1.0e-09 ps^3
Change from point defects: -3.0 %
Change from grain boundaries: -22.6 %
Optical speed: 1.0 nm/ps; lifetime: 2.0 ps
Optical branches add: 0.69 W/(m K)
Electrical conductivity: 1e+04 S/m
Carriers add about: 0.073 W/(m K)
kappa at 400 K with rate proportional to T: 119.58 W/(m K)
success
```
